# Choosing the smoothing window for marker velocities from multifoil displacements: a program that tests the result

```python
"""Marker velocities from a multifoil displacement curve.

Result under test: v = (u - x0 du/dx0)/(2 t), at position x0 + u, when
v(x,t) = V(x/sqrt(t))/sqrt(t). x0 is initial position from the contact plane,
u displacement, t annealing time. phi is the volume fraction of the fast
component, D_FAST and D_SLOW are constant intrinsic diffusion coefficients.
Lengths are in micrometres and times in seconds unless a label says otherwise.
The program also tests errors of local quadratic smoothing on noisy data.
"""
import numpy as np
from scipy import constants
from scipy.integrate import cumulative_trapezoid, quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded
from scipy.optimize import brentq

D_FAST, D_SLOW = 0.10, 0.04
HOURS = 100.0
TIME = HOURS * 3600
ROOT_T = np.sqrt(TIME)
DELTA_D = D_FAST - D_SLOW
PITCH, SIDE_FOILS, SIGMA = 20.0, 50, 1.0
TO_NM_H = 1000 / (2 * HOURS)       # converts 2*t*v in um to v in nm/h
EDGE = 3.0
rng = np.random.default_rng(271828)

# Similarity profile, obtained by repeated integration of the diffusion equation.
eta = np.linspace(-EDGE, EDGE, 12001)
phi = (eta + EDGE) / (2 * EDGE)
for iteration in range(200):
    diffusivity = D_FAST - DELTA_D * phi
    exponent = cumulative_trapezoid(eta / (2 * diffusivity), eta, initial=0)
    exponent -= exponent[len(eta) // 2]
    slope = np.exp(-exponent) / diffusivity
    integral = cumulative_trapezoid(slope, eta, initial=0)
    new_phi = integral / integral[-1]
    change = np.max(abs(new_phi - phi))
    phi = new_phi
    if change < 1e-13:
        break
assert change < 1e-11
slope /= integral[-1]
phi_at = CubicSpline(eta, phi)
V = CubicSpline(eta, DELTA_D * slope)


def make_marker_map(velocity):
    """Integrate marker paths; return final position as a function of x0."""
    fixed = brentq(lambda e: float(velocity(e)) - e / 2, -1, 1)
    branches = {}
    for side in (-1, 1):
        branches[side] = solve_ivp(
            lambda s, y: [float(velocity(y[0])) - y[0] / 2],
            (0, 26), [side * EDGE], method="DOP853", rtol=1e-11,
            atol=1e-13, max_step=0.05, dense_output=True).sol

    def position(x0):
        x0 = np.atleast_1d(np.asarray(x0, dtype=float))
        result = np.full(x0.shape, fixed * ROOT_T)
        for side in (-1, 1):
            mask = side * x0 > 0
            if np.any(mask):
                s = 2 * np.log(EDGE * ROOT_T / abs(x0[mask]))
                result[mask] = ROOT_T * branches[side](s)[0]
        return result
    return position, fixed


position, eta_k = make_marker_map(V)


def displacement(x0):
    return position(x0) - np.atleast_1d(x0)


def scaled_velocity(x0):
    """True 2*t*v in micrometres, from the velocity field itself."""
    return 2 * ROOT_T * V(position(x0) / ROOT_T)


# Velocity formula and foil stretch on exact trajectories.
test_x = np.array([-450., -300., -150., -20., 20., 150., 300.])
step = 0.5
u_slope = (displacement(test_x + step) - displacement(test_x - step)) / (2 * step)
formula = displacement(test_x) - test_x * u_slope
assert np.max(abs(formula - scaled_velocity(test_x))) < 0.01
initial_D = np.where(test_x < 0, D_FAST, D_SLOW)
present_D = D_FAST - DELTA_D * phi_at(position(test_x) / ROOT_T)
assert np.max(abs(1 + u_slope - initial_D / present_D)) < 1e-4

# Kirkendall plane: maximum velocity for this model, and general exponent.
assert abs(float(V(eta_k, 1))) < 1e-4
D_K = D_FAST - DELTA_D * float(phi_at(eta_k))
kink = (D_SLOW - D_FAST) / D_K
near = displacement([-0.2, -0.1, 0.1, 0.2])
numeric_kink = (near[3] - near[2]) / 0.1 - (near[1] - near[0]) / 0.1
assert abs(numeric_kink - kink) < 0.005


def toy_velocity(e):
    return 0.08 * np.exp(-((e + 0.1) / 0.3) ** 2)


toy_position, toy_fixed = make_marker_map(toy_velocity)
toy_slope = (toy_velocity(toy_fixed + 1e-5) - toy_velocity(toy_fixed - 1e-5)) / 2e-5
toy_power = 1 - 2 * toy_slope
toy_gap = toy_position([0.5, 1.0]) - toy_fixed * ROOT_T
measured_power = np.log(toy_gap[1] / toy_gap[0]) / np.log(2)
assert abs(measured_power - toy_power) < 0.003


def simulate(left, right, markers, dx=4.0, steps=1500):
    """Diffuse an initial step between closed ends and carry markers along."""
    faces = np.arange(left, right + dx / 2, dx)
    centres = (faces[:-1] + faces[1:]) / 2
    fraction = (centres > 0).astype(float)
    x = np.array(markers, dtype=float)
    old = np.zeros(len(faces))
    times = TIME * (np.arange(steps + 1) / steps) ** 2
    for dt in np.diff(times):
        D_face = D_FAST - DELTA_D * (fraction[1:] + fraction[:-1]) / 2
        r = D_face * dt / dx ** 2
        band = np.zeros((3, len(fraction)))
        band[0, 1:] = -r
        band[2, :-1] = -r
        band[1] = 1
        band[1, :-1] += r
        band[1, 1:] += r
        fraction = solve_banded((1, 1), band, fraction)
        new = np.zeros(len(faces))
        new[1:-1] = DELTA_D * np.diff(fraction) / dx
        x += dt * (np.interp(x, faces, old) + np.interp(x, faces, new)) / 2
        old = new
    return x, 2 * TIME * np.interp(x, faces, old)


# Full diffusion run: no similarity assumption is used here.
pde_x0 = np.array([-300., -150., 150., 300.])
triplets = (pde_x0[:, None] + np.array([-10., 0., 10.])).ravel()
pde_x, pde_v = simulate(-1200, 1200, triplets)
pde_u = (pde_x - triplets).reshape(-1, 3)
pde_formula = pde_u[:, 1] - pde_x0 * (pde_u[:, 2] - pde_u[:, 0]) / 20
pde_true = pde_v.reshape(-1, 3)[:, 1]
peak = float(scaled_velocity(0)[0])
pde_error = np.max(abs(pde_formula - pde_true)) / peak
assert pde_error < 0.01
assert np.max(abs(pde_u[:, 1] - displacement(pde_x0))) < 0.5
thin_x, thin_v = simulate(-1200, 100, [0.0])
thin_ratio = thin_x[0] / thin_v[0]
assert thin_ratio > 1.2


def velocity_matrix(x0, m, split=True):
    """Linear map from displacements to estimates of 2*t*v."""
    n, centre = len(x0), len(x0) // 2
    matrix = np.zeros((n, n))
    for i, target in enumerate(x0):
        if not split:
            groups = [(0, n - 1)]
        elif i < centre:
            groups = [(0, centre)]
        elif i > centre:
            groups = [(centre, n - 1)]
        else:
            groups = [(0, centre), (centre, n - 1)]
        for low, high in groups:
            start = min(max(i - m, low), high - 2 * m)
            window = np.arange(start, start + 2 * m + 1)
            scale = m * PITCH
            design = np.vander((x0[window] - target) / scale, 3, increasing=True)
            fit = np.linalg.pinv(design)
            matrix[i, window] += (fit[0] - target * fit[1] / scale) / len(groups)
    return matrix


foils = PITCH * np.arange(-SIDE_FOILS, SIDE_FOILS + 1)
u_exact = displacement(foils)
v_exact = scaled_velocity(foils)
zone = abs(foils) <= 600
inner = abs(foils) <= 60


def rms(values):
    return float(np.sqrt(np.mean(np.asarray(values) ** 2)))


def error_parts(matrix, region):
    noise = SIGMA * np.sqrt(np.sum(matrix ** 2, axis=1))
    bias = matrix @ u_exact - v_exact
    a, b = rms(noise[region]), rms(bias[region])
    return a, b, np.hypot(a, b)


scan = {m: error_parts(velocity_matrix(foils, m), zone) for m in range(1, 13)}
best_m = min(scan, key=lambda m: scan[m][2])
assert 1 < best_m < 12
best = velocity_matrix(foils, best_m)
across = velocity_matrix(foils, best_m, split=False)
inner_split = error_parts(best, inner)[2]
inner_across = error_parts(across, inner)[2]
assert inner_across > inner_split
assert np.max(abs(best @ foils)) < 1e-8      # uniform strain is not velocity
draws = u_exact + SIGMA * rng.standard_normal((5000, len(foils)))
sample_error = rms((draws @ best.T - v_exact)[:, zone])
assert abs(sample_error / scan[best_m][2] - 1) < 0.03

# Bias and noise formulas at one foil, compared with ordinary polynomial fits.
X = -300.0
d = 15.0
local = displacement(X + d * np.arange(-2, 3))
u3 = (local[4] - 2 * local[3] + 2 * local[1] - local[0]) / (2 * d ** 3)
u4 = (local[4] - 4 * local[3] + 6 * local[2] - 4 * local[1] + local[0]) / d ** 4


def predicted_errors(m, h, sigma):
    offset = h * np.arange(-m, m + 1)
    S2, S4, S6 = [np.sum(offset ** k) for k in (2, 4, 6)]
    determinant = len(offset) * S4 - S2 ** 2
    bias = u4 * (S4 ** 2 - S2 * S6) / (24 * determinant) - X * u3 * S4 / (6 * S2)
    noise = sigma * np.sqrt(S4 / determinant + X ** 2 / S2)
    return bias, noise


check_m = 4
offset = PITCH * np.arange(-check_m, check_m + 1)
clean = displacement(X + offset)
coefficients = np.polyfit(offset, clean, 2)
actual_bias = coefficients[2] - X * coefficients[1] - scaled_velocity(X)[0]
formula_bias, formula_noise = predicted_errors(check_m, PITCH, SIGMA)
assert abs(actual_bias - formula_bias) < 0.05 * abs(actual_bias) + 0.01
noisy = clean[:, None] + SIGMA * rng.standard_normal((len(offset), 8000))
coefficients = np.polyfit(offset, noisy, 2)
sample_noise = np.std(coefficients[2] - X * coefficients[1])
assert abs(sample_noise / formula_noise - 1) < 0.04

# Optimal width in the closely spaced limit, found by direct fits.
fine_h, fine_sigma = 1.0, 0.05
L_fine = (112.5 * fine_sigma ** 2 * fine_h / u3 ** 2) ** (1 / 7)
costs = {}
for m in range(5, 60):
    z = fine_h * np.arange(-m, m + 1)
    fit = np.linalg.pinv(np.vander(z / m, 3, increasing=True))
    weights = fit[0] - X * fit[1] / m
    bias = weights @ displacement(X + z) - scaled_velocity(X)[0]
    costs[m] = bias ** 2 + fine_sigma ** 2 * np.sum(weights ** 2)
fine_best = min(costs, key=costs.get)
assert abs((fine_best + 0.5) * fine_h / L_fine - 1) < 0.08
L_example = (112.5 * SIGMA ** 2 * PITCH / u3 ** 2) ** (1 / 7)

# Error from fitting across the slope jump.
z = np.arange(-20, 21, dtype=float)
cross_shift = np.polyfit(z, displacement(z), 2)[2] - displacement(0)[0]
assert abs(cross_shift / (3 * kink * 20.5 / 32) - 1) < 0.05

# Accumulated foil-thickness errors, by covariance and by displaced markers.
THICKNESS_ERROR = 0.2
row = int(np.argmin(abs(foils - X)))
used = np.flatnonzero(best[row])
counts = SIDE_FOILS - used
covariance = THICKNESS_ERROR ** 2 * np.minimum.outer(counts, counts)
stretch = D_FAST / (D_FAST - DELTA_D * phi_at(position(foils[used]) / ROOT_T))
weights = best[row, used] * stretch
thickness_sd = np.sqrt(weights @ covariance @ weights)
steps = THICKNESS_ERROR * rng.standard_normal((3000, SIDE_FOILS))
walk = np.concatenate([np.zeros((3000, 1)), np.cumsum(steps, axis=1)], axis=1)
shift = walk[:, counts]
measured_u = position(foils[used] + shift) - foils[used]
thickness_sample = np.std(measured_u @ best[row, used])
assert abs(thickness_sample / thickness_sd - 1) < 0.06

# Sizes of effects outside the ideal example; inputs are rough round values.
ORIGIN_ERROR, DELAY_MIN = 5.0, 30.0
T_HOLD, RAMP, ACTIVATION = 1273.0, 10.0, 2.5
EXPANSION, SINK_DISTANCE, VACANCY_FRACTION = 1.6e-5, 10.0, 1e-5
k_eV = constants.k / constants.e
ramp_minutes = quad(lambda T: np.exp(-ACTIVATION / k_eV * (1 / T - 1 / T_HOLD)),
                    300, T_HOLD, points=[900, 1100])[0] / RAMP
X_slope = (displacement(X + step)[0] - displacement(X - step)[0]) / (2 * step)
origin_shift = -ORIGIN_ERROR * X_slope
relax_time = SINK_DISTANCE ** 2 * VACANCY_FRACTION / D_FAST
wrong_place = 2 * ROOT_T * float(V(-150 / ROOT_T)) - scaled_velocity(-150)[0]

print(f"intrinsic D fast, slow: {D_FAST:.2f}, {D_SLOW:.2f} um2/s")
print(f"anneal: {HOURS:.0f} h; foil pitch: {PITCH:.0f} um; noise: {SIGMA:.1f} um")
print(f"foils per side: {SIDE_FOILS}; half-length: {foils[-1]:.0f} um")
print(f"Kirkendall shift: {displacement(0)[0]:.2f} um")
print(f"Kirkendall velocity: {peak * TO_NM_H:.1f} nm/h = "
      f"{peak * 1000 / (2 * TIME):.4f} nm/s")
print(f"Kirkendall volume fraction: {float(phi_at(eta_k)):.4f}; D: {D_K:.5f} um2/s")
print(f"foil stretch left, right of plane: {D_FAST/D_K:.4f}, {D_SLOW/D_K:.4f}")
print(f"slope jump of u: {kink:.4f}")
print(f"toy exponent predicted, measured: {toy_power:.4f}, {measured_power:.4f}")
print(f"diffusion-run formula error / peak: {100*pde_error:.3f} %")
print(f"100 um layer, formula / true velocity: {thin_ratio:.2f}")
print("exact and one noisy curve: x0, u, x [um]; du/dx0; v exact, raw, smooth [nm/h]")
raw = velocity_matrix(foils, 1)
for value in (-400, -300, -200, -100, 0, 100, 200, 300):
    i = int(np.argmin(abs(foils - value)))
    if value == 0:
        derivative = "two-sided"
    else:
        derivative = f"{(displacement(value+step)[0]-displacement(value-step)[0]):.4f}"
    print(f"{value:5d} {u_exact[i]:7.2f} {foils[i]+u_exact[i]:8.2f} {derivative:>9s} "
          f"{v_exact[i]*TO_NM_H:7.1f} {(raw[i]@draws[0])*TO_NM_H:7.1f} "
          f"{(best[i]@draws[0])*TO_NM_H:7.1f}")
print("RMS errors for |x0| <= 600 um: m, noise, bias, total [nm/h]")
for m in range(1, 11):
    a, b, c = [value * TO_NM_H for value in scan[m]]
    print(f"{m:3d} {a:7.2f} {b:7.2f} {c:7.2f}")
print(f"best m: {best_m}; foils in window: {2*best_m+1}")
print(f"sampled total RMS at best m: {sample_error*TO_NM_H:.2f} nm/h")
print(f"RMS for |x0| <= 60 um, split fit: {inner_split*TO_NM_H:.2f} nm/h")
print(f"RMS for |x0| <= 60 um, fit across: {inner_across*TO_NM_H:.2f} nm/h")
print(f"at x0=-300 um: u''' = {u3:.3e} um^-2; u'''' = {u4:.3e} um^-3")
print(f"m=4 there, bias formula, fit: {formula_bias*TO_NM_H:.2f}, "
      f"{actual_bias*TO_NM_H:.2f} nm/h")
print(f"m=4 there, noise formula, sample: {formula_noise*TO_NM_H:.2f}, "
      f"{sample_noise*TO_NM_H:.2f} nm/h")
print(f"continuum optimal half-width there: {L_example:.1f} um")
print(f"fine-foil test (1 um pitch, 0.05 um noise): rule {L_fine:.2f} um, "
      f"scan {(fine_best+0.5)*fine_h:.2f} um")
print(f"velocity error if x0 is used as position, x0=-150 um: "
      f"{wrong_place*TO_NM_H:.1f} nm/h")
print(f"origin error {ORIGIN_ERROR:.0f} um, effect at -300 um: "
      f"{origin_shift*TO_NM_H:.2f} nm/h")
print(f"thickness error {THICKNESS_ERROR:.1f} um per foil, effect at -300 um: "
      f"{thickness_sd*TO_NM_H:.2f} nm/h")
print(f"heating {RAMP:.0f} K/min to {T_HOLD:.0f} K, {ACTIVATION:.1f} eV: "
      f"extra {ramp_minutes:.2f} min, {100*ramp_minutes/(60*HOURS):.3f} % of anneal")
print(f"contact delay {DELAY_MIN:.0f} min: {100*DELAY_MIN/(60*HOURS):.2f} % of anneal")
print(f"thermal contraction at {EXPANSION:.1e} /K: "
      f"{100*EXPANSION*(T_HOLD-300):.2f} %")
print(f"vacancy relaxation ({SINK_DISTANCE:.0f} um, fraction "
      f"{VACANCY_FRACTION:.0e}): {relax_time:.3g} s")
print(f"composition change at left, right ends: "
      f"{float(phi_at(foils[0]/ROOT_T)):.2e}, "
      f"{max(0.0, 1-float(phi_at(foils[-1]/ROOT_T))):.2e}")
print("all good")
```

Running it gives:

```
intrinsic D fast, slow: 0.10, 0.04 um2/s
anneal: 100 h; foil pitch: 20 um; noise: 1.0 um
foils per side: 50; half-length: 1000 um
Kirkendall shift: 78.95 um
Kirkendall velocity: 394.7 nm/h = 0.1097 nm/s
Kirkendall volume fraction: 0.6028; D: 0.06383 um2/s
foil stretch left, right of plane: 1.5666, 0.6267
slope jump of u: -0.9400
toy exponent predicted, measured: 1.4564, 1.4564
diffusion-run formula error / peak: 0.028 %
100 um layer, formula / true velocity: 4.30
exact and one noisy curve: x0, u, x [um]; du/dx0; v exact, raw, smooth [nm/h]
 -400    3.70  -396.30    0.0327    83.9    82.1    92.7
 -300    8.60  -291.40    0.0692   146.9    73.6   155.1
 -200   18.66  -181.34    0.1394   232.7   259.4   249.6
 -100   38.68   -61.32    0.2767   331.7   376.6   348.6
    0   78.95    78.95 two-sided   394.7   393.5   392.9
  100   45.37   145.37   -0.2942   374.0   378.6   370.7
  200   20.88   220.88   -0.1926   297.0   251.7   294.0
  300    6.92   306.92   -0.0899   169.4   206.4   176.3
RMS errors for |x0| <= 600 um: m, noise, bias, total [nm/h]
  1   62.45    0.32   62.45
  2   28.06    1.08   28.08
  3   16.90    2.21   17.04
  4   11.66    3.70   12.24
  5    8.73    5.52   10.33
  6    6.90    7.67   10.31
  7    5.67   10.10   11.58
  8    4.80   12.80   13.67
  9    4.17   15.74   16.29
 10    3.69   18.91   19.26
best m: 6; foils in window: 13
sampled total RMS at best m: 10.30 nm/h
RMS for |x0| <= 60 um, split fit: 4.29 nm/h
RMS for |x0| <= 60 um, fit across: 43.87 nm/h
at x0=-300 um: u''' = 3.246e-06 um^-2; u'''' = 2.037e-08 um^-3
m=4 there, bias formula, fit: 3.81, 3.85 nm/h
m=4 there, noise formula, sample: 10.01, 10.05 nm/h
continuum optimal half-width there: 111.4 um
fine-foil test (1 um pitch, 0.05 um noise): rule 30.87 um, scan 30.50 um
velocity error if x0 is used as position, x0=-150 um: -22.8 nm/h
origin error 5 um, effect at -300 um: -1.73 nm/h
thickness error 0.2 um per foil, effect at -300 um: 5.08 nm/h
heating 10 K/min to 1273 K, 2.5 eV: extra 5.15 min, 0.086 % of anneal
contact delay 30 min: 0.50 % of anneal
thermal contraction at 1.6e-05 /K: 1.56 %
vacancy relaxation (10 um, fraction 1e-05): 0.01 s
composition change at left, right ends: 7.11e-05, 3.89e-09
all good
```
